# Casimir mean free path of a wide diffuse ribbon: test program

```python
"""Casimir mean free path of an infinitely long diffuse rectangular ribbon.

Result under test (width w, thickness t, no internal scattering):
  L = 3/4 [w asinh(t/w) + t asinh(w/t) + (w^3+t^3-(w^2+t^2)^1.5)/(3wt)]
    -> (3t/4) [ln(2w/t) + 1/2 + t/(3w) - t^2/(24w^2)],  w >> t,
so the leading term is (3t/4) ln(w/t). Convention: k = C v L / 3.
Axes: x along the width, y along the thickness, z along the ribbon.
SI units throughout; pure geometry tests use t = 1.
"""
import numpy as np
import mpmath as mp
from scipy.constants import hbar, k as kB, pi
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


def closed_mfp(w, t):
    return 0.75 * (w*np.arcsinh(t/w) + t*np.arcsinh(w/t)
                   + (w**3 + t**3 - (w*w + t*t)**1.5) / (3*w*t))


def mean_overlap(a, b):
    """Integral of (1-a s)(1-b s) from zero to its first root."""
    m = 1 / np.maximum(a, b)
    return m - (a+b)*m**2/2 + a*b*m**3/3


def angular_mfp(w, t):
    """Quadrature over the direction in the cross-section."""
    def f(phi):
        return mean_overlap(np.cos(phi)/w, np.sin(phi)/t)
    corner = np.arctan2(t, w)
    low = quad(f, 0, corner, epsabs=1e-10)[0]
    high = quad(lambda y: np.exp(y)*f(np.exp(y)),
                np.log(corner), np.log(pi/2), epsabs=1e-10, limit=200)[0]
    return 1.5 * (low + high)


def walk_mfp(w, t, specular, total, walkers, seed):
    """Axial diffusion of unit-speed particles; L = 3 D / v.
    The broad faces reflect specularly with the given probability."""
    rng = np.random.default_rng(seed)
    x, y = w*rng.random(walkers), t*rng.random(walkers)
    z = np.zeros(walkers)
    left = np.full(walkers, float(total))
    vz = 2*rng.random(walkers) - 1
    az = 2*pi*rng.random(walkers)
    vx, vy = np.sqrt(1-vz**2)*np.cos(az), np.sqrt(1-vz**2)*np.sin(az)
    sum_z2 = 0.0
    while len(z):
        dx = np.where(vx > 0, w-x, x) / np.maximum(abs(vx), 1e-300)
        dy = np.where(vy > 0, t-y, y) / np.maximum(abs(vy), 1e-300)
        flight = np.minimum(dx, dy)
        done = flight >= left
        sum_z2 += np.sum((z[done] + vz[done]*left[done])**2)
        go = ~done
        x, y, z, vx, vy, vz, dx, dy, flight, left = [
            q[go] for q in (x, y, z, vx, vy, vz, dx, dy, flight, left)]
        x = np.clip(x + vx*flight, 0, w)
        y = np.clip(y + vy*flight, 0, t)
        z, left = z + vz*flight, left - flight
        edge = dx < dy
        n = len(z)
        u, psi = rng.random(n), 2*pi*rng.random(n)
        normal, side = np.sqrt(u), np.sqrt(1-u)*np.cos(psi)
        new_x = np.where(edge, -np.sign(vx)*normal, side)
        new_y = np.where(edge, side, -np.sign(vy)*normal)
        new_z = np.sqrt(1-u)*np.sin(psi)
        mirror = (~edge) & (rng.random(n) < specular)
        vx = np.where(mirror, vx, new_x)
        vy = np.where(mirror, -vy, new_y)
        vz = np.where(mirror, vz, new_z)
    return 3 * sum_z2 / (walkers * 2 * total)


# Logarithmic direction grid on one octant; mu is the y direction cosine.
def log_cells(top, n):
    edges = np.geomspace(1e-7*top, top, n+1)
    return np.sqrt(edges[1:]*edges[:-1]), np.diff(edges)


mu, dmu = log_cells(1.0, 300)
psi, dpsi = log_cells(pi/2, 300)
mu, psi = mu[:, None], psi[None, :]
dir_x = np.sqrt(1-mu**2)*np.sin(psi)
octant = (6/pi)*dmu[:, None]*dpsi[None, :]*(1-mu**2)*np.cos(psi)**2


def scattering_mfp(w, t, bulk):
    """Diffuse ribbon with internal mean free path 'bulk'."""
    a, b = dir_x/w, mu/t
    top = np.minimum(1/np.maximum(a, b), 30*bulk)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    path = 0
    for node, weight in zip((nodes+1)/2, weights/2):
        s = node*top
        path = path + weight*top*np.exp(-s/bulk)*(1-a*s)*(1-b*s)
    return np.sum(octant*path)


def specular_mfp(w, t, p):
    """Broad faces with specularity p (may depend on mu), diffuse edges."""
    p = np.minimum(p, 1-1e-5)  # avoids cancellation in geometric sums
    a, h = dir_x/w, t/mu
    N = np.floor(1/(a*h))
    pN = p**N
    s0 = (1-pN)/(1-p)
    s1 = (p - N*pN + (N-1)*pN*p)/(1-p)**2
    full = (1+p)/2*h*(s0-a*h*s1) - a*h*h*(1+2*p)/6*s0
    rest = 1/a - N*h
    last = pN*a*(rest**2/2 - (1-p)*rest**3/(6*h))
    return np.sum(octant*(full+last))


def film_mfp(bulk):
    """Infinitely wide diffuse film, t = 1, internal scattering only."""
    def f(y):
        m = np.exp(-y)
        r = 1/(m*bulk)
        return m*(1-m*m)*bulk*(1 + np.expm1(-r)/r)
    return 1.5*quad(f, 0, 40, limit=200, epsabs=1e-9)[0]


# ---- Geometry tests ----
disc = dblquad(lambda phi, r: 2*r*(-r*np.cos(phi)
               + np.sqrt(1-(r*np.sin(phi))**2)), 0, 1, 0, 2*pi)[0]
assert abs(3/8*disc - 2) < 1e-5  # round wire of radius 1: L = diameter

gx = 5*(np.arange(40)+0.5)/40
gy = (np.arange(40)+0.5)/40
total_rho = 0.0
for phi in 2*pi*(np.arange(720)+0.5)/720:
    c, s = np.cos(phi), np.sin(phi)
    rx = (gx if c < 0 else 5-gx)/abs(c)
    ry = (gy if s < 0 else 1-gy)/abs(s)
    total_rho += np.minimum(rx[:, None], ry[None, :]).mean()
ray_mfp = 3/8*total_rho*2*pi/720
assert abs(ray_mfp/closed_mfp(5., 1.) - 1) < 5e-3

for ratio in (1., 3., 30., 1000.):
    assert abs(angular_mfp(ratio, 1.)/closed_mfp(ratio, 1.) - 1) < 1e-6
slope = (angular_mfp(1e4, 1.) - angular_mfp(1e3, 1.))/np.log(10)
assert abs(slope - 0.75) < 3e-4
constant = angular_mfp(1e4, 1.)/0.75 - np.log(1e4)
assert abs(constant - np.log(2) - 0.5) < 1e-4

mp.mp.dps = 50
R = mp.mpf(10)**4
bracket = (R*mp.asinh(1/R) + mp.asinh(R)
           + (R**3+1-(R*R+1)**mp.mpf('1.5'))/(3*R))
first = (bracket-mp.log(2*R)-mp.mpf(1)/2)*R
second = (bracket-mp.log(2*R)-mp.mpf(1)/2-1/(3*R))*R**2
assert abs(first - mp.mpf(1)/3) < 1e-4
assert abs(second + mp.mpf(1)/24) < 1e-4

# Tolerance: about 1% sampling noise and 1-2% finite-time bias.
walk = walk_mfp(4., 1., 0.0, 800, 30000, 11)
assert abs(walk/closed_mfp(4., 1.) - 1) < 0.05
walk_half = walk_mfp(4., 1., 0.5, 800, 30000, 12)
half = specular_mfp(4., 1., 0.5)
assert abs(walk_half/half - 1) < 0.05
assert abs(specular_mfp(20., 1., 0.0)/closed_mfp(20., 1.)-1) < 3e-3
assert abs(scattering_mfp(20., 1., 1e7)/closed_mfp(20., 1.)-1) < 3e-3
assert abs(scattering_mfp(1e6, 1., 1e3)/film_mfp(1e3)-1) < 5e-3
film_slope = (film_mfp(1e5)-film_mfp(1e4))/np.log(10)
assert abs(film_slope - 0.75) < 1e-3

# ---- Roughened silicon ribbon; material inputs are rough values ----
t, w, length, rough = 500e-9, 10e-6, 1e-3, 20e-9
T, bulk = 20.0, 300e-6
speeds = np.array([9000., 5400.])      # longitudinal, transverse
modes = np.array([1., 2.])
edge_freq = np.array([10e12, 4e12])    # zone-edge frequencies, Hz
density, C11, C12, C44 = 2330., 166e9, 64e9, 80e9
K0 = 2*pi**2/15*kB**4*T**3/hbar**3
heat_caps = modes*K0/speeds**3


def energy_density(temp, v):
    f = quad(lambda x: x**3/np.expm1(x), 0, 60)[0]
    return (kB*temp)**4/(2*pi**2*hbar**3*v**3)*f


for v in speeds:
    slope_U = (energy_density(T+.01, v)-energy_density(T-.01, v))/.02
    assert abs(slope_U/(K0/v**3)-1) < 1e-5

mfp = closed_mfp(w, t)
leading = 0.75*t*np.log(w/t)
two_term = 0.75*t*(np.log(2*w/t)+0.5)
cv = np.sum(heat_caps*speeds)
conductivity = cv*mfp/3
conductance = conductivity*w*t/length

# Internal scattering and ballistic end resistance
with_bulk = scattering_mfp(w, t, bulk)/scattering_mfp(w, t, 1e4)
end_ratio = 4*mfp/(3*length)

# Spectral averages for transport: weight x^4 e^x/(e^x-1)^2
branch = modes/speeds**2
branch = branch/branch.sum()
gl, gw = np.polynomial.legendre.leggauss(24)
xs, xw = 12.5*(gl+1), 12.5*gw
spectral = xw*xs**4*np.exp(-xs)/np.expm1(-xs)**2*15/(4*pi**4)
assert abs(spectral.sum()-1) < 1e-4
rough_mfp = 0.0
for v, share in zip(speeds, branch):
    for x, weight in zip(xs, spectral):
        q = x*kB*T/(hbar*v)
        p = np.exp(-4*(rough*q*mu)**2)
        rough_mfp += share*weight*specular_mfp(w, t, p)
x_peak = brentq(lambda x: x/np.tanh(x/2)-4, 1, 10)
q_peak = x_peak*kB*T/(hbar*speeds[1])

# Sine dispersion: transport integrand carries q(omega)^2
dispersion = 0.0
for share, freq in zip(branch, edge_freq):
    xm = 2*pi*freq*hbar/(kB*T)
    val = quad(lambda x: x*x*np.exp(-x)/np.expm1(-x)**2
               * (xm*np.arcsin(x/xm))**2, 1e-9, xm)[0]
    dispersion += share*val*15/(4*pi**4)


def elastic_conductivity(c11, c12, c44, n=180):
    """Diffuse cubic ribbon: z=[110], x=[1-10], y=[001]."""
    u = (np.arange(n)+0.5)/n
    m, az = np.meshgrid(u**2, pi/2*u**2, indexing='ij')
    dm, daz = np.meshgrid(2*u/n, pi*u/n, indexing='ij')
    m, az, solid = m.ravel(), az.ravel(), (dm*daz).ravel()
    ex = np.array([1., -1., 0.])/np.sqrt(2)
    ey = np.array([0., 0., 1.])
    ez = np.array([1., 1., 0.])/np.sqrt(2)
    flat = np.sqrt(1-m*m)
    d = (np.outer(flat*np.sin(az), ex) + np.outer(m, ey)
         + np.outer(flat*np.cos(az), ez))
    extra = c11-c12-2*c44
    G = (c12+c44)*d[:, :, None]*d[:, None, :]
    for i in range(3):
        G[:, i, i] += c44 + extra*d[:, i]**2
    vals, vecs = np.linalg.eigh(G/density)
    result = 0.0
    for j in range(3):
        v, e = np.sqrt(vals[:, j]), vecs[:, :, j]
        dot = np.sum(e*d, axis=1)[:, None]
        vg = ((c12+c44)*e*dot + c44*d + extra*e*e*d)
        vg = vg/(density*v[:, None])
        time = mean_overlap(abs(vg@ex)/w, abs(vg@ey)/t)
        result += np.sum(solid*(vg@ez)**2*time/v**3)
    return K0*8/(4*pi)*result


iso11, iso44 = density*speeds**2
iso = elastic_conductivity(iso11, iso11-2*iso44, iso44)
assert abs(iso/conductivity-1) < 0.01
aniso = elastic_conductivity(C11, C12, C44)

# ---- Output ----
print(f"Round wire, L/diameter: {3/16*disc:.5f}")
print(f"w/t=5, ray tracing L/t: {ray_mfp:.4f}")
print(f"w/t=5, closed form L/t: {closed_mfp(5., 1.):.4f}")
print(f"w/t=4, random walk L/t: {walk:.3f}")
print(f"w/t=4, closed form L/t: {closed_mfp(4., 1.):.3f}")
print(f"w/t=4, half-specular faces, walk L/t: {walk_half:.3f}")
print(f"w/t=4, half-specular faces, integral L/t: {half:.3f}")
print(f"Slope of L/t against ln(w/t): {slope:.5f}")
print(f"Constant added to ln(w/t): {constant:.4f}")
print(f"Film slope of L/t against ln(bulk/t): {film_slope:.5f}")
for ratio in (10., 100., 1e3, 1e4):
    full = closed_mfp(ratio, 1.)
    lead = 0.75*np.log(ratio)
    two = 0.75*(np.log(2*ratio)+0.5)
    print(f"w/t={ratio:.0f}: full L/t={full:.4f}, "
          f"leading/full={lead/full:.4f}, two-term/full={two/full:.5f}")
print(f"Thickness: {t*1e9:.0f} nm")
print(f"Width: {w*1e9:.0f} nm")
print(f"Aspect ratio w/t: {w/t:.0f}")
print(f"Length: {length*1e3:.1f} mm")
print(f"Temperature: {T:.0f} K")
print(f"Rms roughness: {rough*1e9:.0f} nm")
print(f"Longitudinal speed (rough): {speeds[0]:.0f} m/s")
print(f"Transverse speed (rough): {speeds[1]:.0f} m/s")
print(f"ln(w/t): {np.log(w/t):.4f}")
print(f"Leading L: {leading*1e9:.1f} nm")
print(f"Two-term L: {two_term*1e9:.1f} nm")
print(f"Full L: {mfp*1e9:.1f} nm = {mfp*1e6:.4f} um")
print(f"Heat capacity: {heat_caps.sum():.1f} J/(m^3 K)")
print(f"Sum of C v over modes: {cv:.4e} W/(m^2 K)")
print(f"Conductivity: {conductivity:.3f} W/(m K)")
print(f"End-to-end conductance: {conductance*1e9:.3f} nW/K")
print(f"Internal mean free path (rough): {bulk*1e6:.0f} um")
print(f"Constant internal mean free path changes L by: {100*(with_bulk-1):.2f} %")
print(f"Ray estimate of L with partly specular broad faces: {rough_mfp*1e9:.0f} nm")
print(f"Specular reflection in the ray estimate changes L by: {100*(rough_mfp/mfp-1):.1f} %")
print(f"Peak x = hbar omega/(kB T): {x_peak:.3f}")
print(f"Transverse wavelength at peak: {2*pi/q_peak*1e9:.2f} nm")
print(f"2 * roughness * wavenumber at peak: {2*rough*q_peak:.1f}")
print(f"Wavelength/thickness at peak: {2*pi/q_peak/t:.4f}")
print(f"Zone-edge frequencies L, T (rough): {edge_freq[0]/1e12:.0f}, "
      f"{edge_freq[1]/1e12:.0f} THz")
print(f"Sine dispersion model changes conductivity by: {100*(dispersion-1):.1f} %")
print(f"C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa; density {density:.0f} kg/m^3")
print(f"Anisotropic [110] conductivity: {aniso:.3f} W/(m K)")
print(f"Anisotropy changes conductivity in this orientation by: {100*(aniso/iso-1):.1f} %")
print(f"Ballistic contact resistance alone/ribbon resistance: {100*end_ratio:.3f} %")
print("all tests passed")
```

Output:

```
Round wire, L/diameter: 1.00000
w/t=5, ray tracing L/t: 2.1517
w/t=5, closed form L/t: 2.1507
w/t=4, random walk L/t: 1.968
w/t=4, closed form L/t: 1.995
w/t=4, half-specular faces, walk L/t: 3.622
w/t=4, half-specular faces, integral L/t: 3.572
Slope of L/t against ln(w/t): 0.74990
Constant added to ln(w/t): 1.1932
Film slope of L/t against ln(bulk/t): 0.74998
w/t=10: full L/t=2.6465, leading/full=0.6525, two-term/full=0.99067
w/t=100: full L/t=4.3512, leading/full=0.7938, two-term/full=0.99943
w/t=1000: full L/t=6.0759, leading/full=0.8527, two-term/full=0.99996
w/t=10000: full L/t=7.8026, leading/full=0.8853, two-term/full=1.00000
Thickness: 500 nm
Width: 10000 nm
Aspect ratio w/t: 20
Length: 1.0 mm
Temperature: 20 K
Rms roughness: 20 nm
Longitudinal speed (rough): 9000 m/s
Transverse speed (rough): 5400 m/s
ln(w/t): 2.9957
Leading L: 1123.4 nm
Two-term L: 1570.8 nm
Full L: 1577.0 nm = 1.5770 um
Heat capacity: 4590.1 J/(m^3 K)
Sum of C v over modes: 2.6397e+07 W/(m^2 K)
Conductivity: 13.876 W/(m K)
End-to-end conductance: 69.382 nW/K
Internal mean free path (rough): 300 um
Constant internal mean free path changes L by: -2.51 %
Ray estimate of L with partly specular broad faces: 1957 nm
Specular reflection in the ray estimate changes L by: 24.1 %
Peak x = hbar omega/(kB T): 3.830
Transverse wavelength at peak: 3.38 nm
2 * roughness * wavenumber at peak: 74.3
Wavelength/thickness at peak: 0.0068
Zone-edge frequencies L, T (rough): 10, 4 THz
Sine dispersion model changes conductivity by: 7.9 %
C11, C12, C44 (rough): 166, 64, 80 GPa; density 2330 kg/m^3
Anisotropic [110] conductivity: 29.418 W/(m K)
Anisotropy changes conductivity in this orientation by: 112.0 %
Ballistic contact resistance alone/ribbon resistance: 0.210 %
all tests passed
```
